# The gap between the optimized effective potential and Hartree–Fock

## Conventions and results

Hartree atomic units are used. An even number of electrons moves in an external potential $v$. Their Coulomb repulsion is multiplied by a coupling constant $\lambda$, whose physical value is 1. Determinants $\Phi$ are closed-shell, with real, doubly occupied orbitals. The labels $i,j$ denote occupied and $a,b$ virtual spatial orbitals, continuum included. With $h=-\tfrac12\nabla^2+v$ and $(pq|rs)$ the Coulomb integral between the products $\varphi_p\varphi_q$ and $\varphi_r\varphi_s$, the Hartree–Fock (HF) functional is

$$E[\Phi]=2\sum_i h_{ii}+\lambda\sum_{ij}\big[2(ii|jj)-(ij|ji)\big].\tag{1}$$

The Fock operator is $F=h+\lambda(v_H+\Sigma_x)$. Here $v_H$ is the Hartree potential of the density $n=2\sum_i\varphi_i^2$, and

$$(\Sigma_x\psi)(\mathbf r)=-\sum_j\varphi_j(\mathbf r)\int\frac{\varphi_j(\mathbf r')\psi(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r'.$$

A *local-potential determinant* consists of the lowest orbitals of $h_s=-\tfrac12\nabla^2+v_s$, with a multiplicative potential $v_s$ and eigenvalues $\varepsilon_p$. Writing $v_s=v+\lambda(v_H+v_x)$ defines $v_x$. The minimum of (1) over all determinants is $E_{\rm HF}$. Its minimum over local-potential determinants is $E_{\rm OEP}$, and the minimizing $v_s$ is the optimized effective potential (OEP). The gap is $D=E_{\rm OEP}-E_{\rm HF}$.

The premises are these:

- Both minima are attained, and the minimizing determinants and $v_x$ depend smoothly on $v$ and $\lambda$. For beryllium both are taken to be spherical $1s^22s^2$ determinants.
- In the expansions, potentials and orbital rotations keep the symmetry of $v$. The differences $\varepsilon_a-\varepsilon_i$ of the pairs they couple stay above a positive bound as $\lambda\to0$.
- The orbital Hessian $M$ of Eq. (12) is positive definite, and the HF minimum is the one reached by expanding about the OEP determinant.

**Ordering.** For any local-potential determinant $\Phi_{\rm loc}$, such as that of the Krieger–Li–Iafrate (KLI) or the localized Hartree–Fock (LHF) potential,

$$E_{\rm HF}\le E_{\rm OEP}\le E[\Phi_{\rm loc}].\tag{2}$$

For beryllium the first inequality is strict.

**Gap.** Let $g_{ai}=\langle a|\Sigma_x-v_x|i\rangle$, evaluated with the OEP orbitals. To second order in this residual,

$$D\simeq D_2=2\lambda^2\,g^{T}M^{-1}g.\tag{3}$$

To second order in the coupling constant,

$$D=\lambda^2D_s+O(\lambda^3),\qquad D_s=2\sum_{ia}\frac{g_{ai}^2}{\varepsilon_a-\varepsilon_i}.\tag{4}$$

The factor 2 is the spin sum, and $-D_s$ is the singles term of second-order Görling–Levy perturbation theory on these orbitals.

**Potential error.** The determinant of the potential $v_s+\eta w$, where $v_s$ is the OEP and $w$ a local function, has the energy

$$E=E_{\rm OEP}+\eta^2\left[2\sum_{ia}\frac{w_{ai}^2}{\varepsilon_a-\varepsilon_i}+O(\lambda)\right]+O(\eta^3).\tag{5}$$

**Densities.** The two densities agree through first order in $\lambda$, and their difference is the functional derivative of the gap:

$$n_{\rm OEP}(\mathbf r)-n_{\rm HF}(\mathbf r)=\frac{\delta D}{\delta v(\mathbf r)}=O(\lambda^2).\tag{6}$$

## A wrong attempt

**The following argument is wrong, and so is its result.** It sets out to find $D$ for beryllium, at $\lambda=1$, by deforming the atom into a system whose gap is known.

**Line 1.** Join $v=-4/r$ by a smooth path $v_t$ to the potential of two equal nuclei whose separation grows without bound. Their charge is chosen large enough for each to hold one electron pair. Both energies are minima over sets of determinants that do not depend on $v$, so the Hellmann–Feynman theorem applies to each:

$$\frac{dD}{dt}=\int\big(n_{\rm OEP}-n_{\rm HF}\big)\,\frac{\partial v_t}{\partial t}\,d^3r.\tag{7}$$

**Line 2.** The OEP is the Kohn–Sham version of HF theory, and a Kohn–Sham system reproduces the density. Hence $n_{\rm OEP}=n_{\rm HF}$ for every $v_t$.

**Line 3.** By (7), $dD/dt=0$, so the gap is the same at both ends of the path.

**Line 4.** For a single electron pair, $\Sigma_x\varphi=-\tfrac12v_H\varphi$. Its nodeless HF orbital is therefore the ground state of the local potential $v+\tfrac12v_H$. For two pairs, the sum of two such potentials yields the HF determinant in the limit of infinite separation. At that end of the path $D\to0$.

**Line 5 (wrong result).** For beryllium $D=0$, that is, $E_{\rm OEP}=E_{\rm HF}$.

## The symptom

If line 5 held, the OEP determinant would minimize (1) among all determinants and would obey Brillouin's condition $F_{ai}=0$. The definitions give

$$F=h_s+\lambda(\Sigma_x-v_x),\qquad F_{ai}=\lambda g_{ai},\tag{8}$$

so every $g_{ai}$ would vanish. For a $1s^22s^2$ determinant this leads to a contradiction.

Let $u_1$ and $u_2$ be the normalized $1s$ and $2s$ radial functions ($r$ times the radial orbital) of a spherical $v_s$ that tends to a constant at infinity. Take both positive near the origin. Then $u_1$ has no node, $u_2$ has one node $r_0$, and $u_1/u_2\to0$ at large $r$ because $u_1$ is more tightly bound. Define

$$Y_{kl}(r)=\int_0^\infty\frac{u_k(r')u_l(r')}{\max(r,r')}\,dr',$$

so that $\Sigma_xu_k=-\sum_lY_{kl}u_l$. If $g=0$, the function $(\Sigma_x-v_x)u_k$ lies in the occupied space and equals $\sum_lc_{kl}u_l$, with constants $c_{kl}=c_{lk}$. Written out,

$$(Y_{11}+v_x+c_{11})u_1+(Y_{12}+c_{12})u_2=0,$$

$$(Y_{12}+c_{12})u_1+(Y_{22}+v_x+c_{22})u_2=0.$$

Multiplying the second equation by $u_1$ and subtracting $u_2$ times the first eliminates $v_x$:

$$(u_1^2-u_2^2)(Y_{12}+c_{12})+u_1u_2\,(Y_{22}-Y_{11}+c_{22}-c_{11})=0.\tag{9}$$

Divide by $u_2^2$ and let $r\to\infty$. All $Y_{kl}$ tend to zero, which leaves $c_{12}=0$. At the node $r_0$, Eq. (9) then demands $Y_{12}(r_0)=0$.

On the other hand, differentiating the definition of $Y_{12}$ and integrating inward from infinity gives

$$Y_{12}(r)=\int_r^\infty\frac{Q(s)}{s^2}\,ds,\qquad Q(s)=\int_0^su_1u_2\,dr.\tag{10}$$

The function $Q$ rises from zero up to $r_0$. Beyond $r_0$ it falls, and by orthogonality it returns to zero at infinity. It is thus positive in between, and $Y_{12}(r_0)>0$.

The two statements about $Y_{12}(r_0)$ conflict, so no such local potential makes all $g_{ai}$ vanish. The OEP determinant of beryllium has a nonzero energy gradient, a small orbital rotation lowers its energy, and $D>0$.

## The faulty line

The fault is in line 2. The OEP is defined by minimizing an energy, and this definition contains no constraint on the density. Its Kohn–Sham orbitals carry the density of the restricted minimum, whereas $n_{\rm HF}$ belongs to the minimum over a larger set.

Lines 1 and 4 stand. Integrating (7) from the atom to the separated pairs gives

$$\int dt\int\big(n_{\rm OEP}-n_{\rm HF}\big)\,\frac{\partial v_t}{\partial t}\,d^3r=-D_{\rm Be}<0.$$

The densities must therefore differ along the path. The difference discarded in line 2 integrates to the whole quantity that was sought.

## The mended derivation

### Ordering

Local-potential determinants form a subset of all determinants, and a minimum over a subset cannot lie below the minimum over the full set. This is the first inequality in (2). Each $\Phi_{\rm loc}$ belongs to the subset over which $E_{\rm OEP}$ is the minimum, which is the second. The KLI and LHF potentials are multiplicative, so their orbitals are covered when their energy is evaluated with (1).

### Expansion about the OEP determinant

Rotate the orbitals by the exponential of a real antisymmetric matrix with virtual–occupied elements $\kappa_{ai}$, so that $\varphi_i\to\varphi_i+\sum_a\kappa_{ai}\varphi_a+O(\kappa^2)$. Through second order, the projector $P$ on the occupied space changes by

$$\delta P_{ai}=\delta P_{ia}=\kappa_{ai},\qquad\delta P_{ab}=\sum_i\kappa_{ai}\kappa_{bi},\qquad\delta P_{ij}=-\sum_a\kappa_{ai}\kappa_{aj}.$$

The functional (1) is quadratic in $P$, so

$$\delta E=2\,{\rm tr}(F\,\delta P)+\lambda\sum_{pqrs}\delta P_{pq}\,\delta P_{rs}\big[2(pq|rs)-(ps|rq)\big].$$

Inserting $\delta P$ and using (8) gives

$$E=E_{\rm OEP}+4\lambda\,g^T\kappa+2\,\kappa^TM\kappa+O(\kappa^3),\tag{11}$$

$$M_{ai,bj}=\delta_{ij}F_{ab}-\delta_{ab}F_{ij}+\lambda\big[4(ai|bj)-(ab|ij)-(aj|bi)\big].\tag{12}$$

By (8), $M_{ai,bj}=(\varepsilon_a-\varepsilon_i)\delta_{ab}\delta_{ij}+O(\lambda)$.

### Rotations produced by a local potential

Adding $\eta w$ to $v_s$ produces, by first-order perturbation theory,

$$\kappa_{ai}=-\frac{\eta\,w_{ai}}{\varepsilon_a-\varepsilon_i}+O(\eta^2).$$

At the OEP the term of (11) linear in $\eta$ vanishes for every $w$. This is the OEP equation,

$$\sum_{ia}\frac{g_{ai}\,\varphi_a(\mathbf r)\varphi_i(\mathbf r)}{\varepsilon_a-\varepsilon_i}=0.\tag{13}$$

It sets a weighted sum of the $g_{ai}$ to zero at each point and allows the individual elements to be nonzero.

The energy error therefore starts at $\eta^2$. At that order $2\kappa^TM\kappa$ supplies the sum in (5), with a correction of order $\lambda$. The $\eta^2$ part of $\kappa$ enters through $4\lambda g^T\kappa$ and is also of order $\lambda$. This proves (5).

### Unrestricted rotations

The HF minimization leaves $\kappa$ free. The quadratic form (11) is smallest at

$$\kappa^*=-\lambda M^{-1}g.$$

There the linear term is $-4\lambda^2g^TM^{-1}g$ and the quadratic term is $+2\lambda^2g^TM^{-1}g$. The energy thus falls by $D_2$, with a remainder of third order in $\kappa^*$, which proves (3).

Replacing $M$ by the orbital energy differences changes $D_2$ at order $\lambda^3$ and gives (4). The perturbation $\lambda(\Sigma_x-v_x)$, acting on the OEP determinant through single excitations of both spins, has the second-order energy $-\lambda^2D_s$. This is the Görling–Levy singles term, and the gap equals it with reversed sign at this order.

### The density difference

The rotation $\kappa^*$ changes the density by

$$n_{\rm HF}-n_{\rm OEP}=4\sum_{ia}\kappa^*_{ai}\varphi_a\varphi_i+O(\kappa^{*2})=-4\lambda\sum_{ia}\frac{g_{ai}\,\varphi_a\varphi_i}{\varepsilon_a-\varepsilon_i}+O(\lambda^2).$$

The term of order $\lambda$ vanishes by (13). Equation (13) places no condition on the terms of order $\lambda^2$, which come from the interaction part of $M$ and from the square of $\kappa^*$. Since (7) holds for an arbitrary variation of $v$, Eq. (6) follows.

The correct form of line 2 is therefore $n_{\rm OEP}=n_{\rm HF}+O(\lambda^2)$. The gap is itself of order $\lambda^2$, so this remainder has to be kept in (7).

## Size of the error for beryllium

Take $Z=4$ and $\lambda=1$ in a finite-basis model of the atom. The radial functions are expanded in the nine functions $re^{-\zeta_kr}$, with $\zeta_k=\zeta_0\beta^k$ and $k=0,\dots,8$. The assumed parameters are $\zeta_0$ = 0.7 bohr⁻¹ and $\beta$ = 1.4. The local potentials form the assumed family

$$v_s(r)=-\frac Zr+\sum_{m=0}^{5}b_m\frac{e^{-m\gamma r}}{r},$$

with an assumed $\gamma$ = 1 bohr⁻¹.

For two basis functions with $p=\zeta_k+\zeta_l$, the overlap is $2/p^3$ and the kinetic element is $\zeta_k\zeta_l/p^3$. The element of $e^{-m\gamma r}/r$ is $1/(p+m\gamma)^2$. The Coulomb integral between two products with exponent sums $p$ and $p'$ is

$$\frac{2\,(p^2+3pp'+p'^2)}{p^2p'^2(p+p')^3}.$$

The HF energy is minimized over all pairs of orthonormal orbitals in the basis. The OEP energy is minimized over the six $b_m$, with the two lowest $s$ orbitals occupied, from the assumed starting values $b_0$ = 3, $b_1$ = −1.4, $b_2$ = −0.6, $b_3$ = −1 and $b_4=b_5=0$. The derivation of (2) to (4) carries over, with $\Phi_{\rm loc}$ restricted to this family of potentials, and (13) holds after integration against each of the six potential functions. The following values belong to this model.

| Quantity | Value |
|---|---|
| $E_{\rm HF}$ | -14.573020 hartree |
| $E_{\rm OEP}$ | -14.572175 hartree |
| Gap $D$ from the two minimizations | 0.845 mhartree |
| Estimate $D_2$, Eq. (3) | 0.845 mhartree |
| Singles sum $D_s$, Eq. (4) | 0.882 mhartree |
| Gap according to the wrong attempt | 0 |

The wrong attempt misses the entire gap, which in this model is 0.85 mhartree or 23 meV. The singles sum, which needs no HF solution, gives 1.04 times the gap.

The two densities of the model differ: the integral $\int(n_{\rm OEP}-n_{\rm HF})\,r^{-1}d^3r$ equals −1.3 × 10⁻⁴ bohr⁻¹. The term $m=0$ makes the family of potentials independent of $Z$, so (7) applies with $Z$ as the path parameter. It gives $dD/dZ$ = 1.3 × 10⁻⁴ hartree, where line 3 requires zero.

Adding $\eta e^{-\gamma r}/r$ to the optimized potential, with an assumed $\eta$ = 0.01 in atomic units, gives another local-potential determinant. Its energy lies 0.132 mhartree above $E_{\rm OEP}$, in the order stated by (2). Doubling $\eta$ raises this excess to 0.530 mhartree, a factor of 4.00, close to the factor 4 of the quadratic law (5).